# Choosing kinematic or dynamical x-ray diffraction for strained multilayers: verification in Python

```python
# Result under test: the Takagi-Taupin layer recursion for symmetric Bragg
# diffraction (sigma polarization) and its kinematic limit for weak films.
#   X' = -i (c + b X + c X^2),  X = diffracted / incident amplitude,
#   b = 2 k sin(theta) - 2 pi/d + 2 kappa chi0,  c = kappa chih,
#   kappa = k / (2 sin(theta)),  k = 2 pi / wavelength,  depth z inward.
# A material is (d, chi0, chih): plane spacing in nm, mean susceptibility and
# its Fourier component for the reflection.  Lengths are in nm.
# Independent reference: the full one-dimensional wave equation
#   E'' + k^2 (sin^2(theta) + chi(z)) E = 0, solved slice by slice.
import numpy as np
from scipy.optimize import minimize_scalar

wavelength = 0.15
k = 2 * np.pi / wavelength
substrate = (0.14, -1.5e-5 + 3.0e-7j, -0.9e-5 + 2.8e-7j)
strain = 0.008
film = (0.14 * (1 + strain), -2.0e-5 + 4.0e-7j, -1.1e-5 + 3.6e-7j)
lossless = (film[0], film[1].real, film[2].real)


def coefficients(sine, material):
    d, chi0, chih = material
    kappa = k / (2 * sine)
    b = 2 * k * sine - 2 * np.pi / d + 2 * kappa * chi0 + 0j
    return b, kappa * chih


def substrate_ratio(sine, material):
    b, c = coefficients(sine, material)
    s = np.sqrt(b * b - 4 * c * c)
    s = np.where(s.imag < 0, -s, s)
    return -2 * c / (b + s)


def recursion(sine, layers, base=None):
    """layers: list of (material, number of cells), from bottom to top."""
    X = 0j * sine if base is None else substrate_ratio(sine, base)
    for material, cells in layers:
        b, c = coefficients(sine, material)
        s = np.sqrt(b * b - 4 * c * c)
        T = np.tan(s * cells * material[0] / 2) / s
        X = (X + 1j * T * (2 * c + b * X)) / (1 - 1j * T * (b + 2 * c * X))
    return X


def cell_matrix(sine, material, slices=60):
    """Carries (E, E'/kz) through one unit cell of the full wave equation."""
    d, chi0, chih = material
    kz = k * sine
    total = np.broadcast_to(np.eye(2, dtype=complex), (len(sine), 2, 2))
    # division by sinc keeps the first Fourier component of the steps exact
    modulation = 2 * chih / np.sinc(1 / slices)
    for j in range(slices):
        chi = chi0 + modulation * np.cos(2 * np.pi * (j + 0.5) / slices)
        p = np.sqrt(kz**2 + k**2 * chi + 0j)
        co, si = np.cos(p * d / slices), np.sin(p * d / slices)
        step = np.array([[co, kz / p * si], [-p / kz * si, co]])
        total = np.moveaxis(step, 2, 0) @ total
    return total


def surface_amplitude(through, bottom):
    """Reflection amplitude from the stack matrix and the field below it."""
    top = (np.linalg.inv(through) @ bottom[:, :, None])[:, :, 0]
    return (1j * top[:, 0] - top[:, 1]) / (1j * top[:, 0] + top[:, 1])


def wave_film(sine, material, cells):
    through = np.linalg.matrix_power(cell_matrix(sine, material), cells)
    bottom = np.tile(np.array([1, 1j]), (len(sine), 1))
    return surface_amplitude(through, bottom)


def decaying_bloch_wave(matrix):
    values, vectors = np.linalg.eig(matrix)
    pick = np.argmin(abs(values), axis=1)
    return vectors[np.arange(len(pick)), :, pick]


def sine_for(wavenumber, chi0):
    """Solves 2 k s + k Re(chi0) / s = wavenumber for s = sin(theta)."""
    g = wavenumber
    return (g + np.sqrt(g * g - 8 * k * k * np.real(chi0))) / (4 * k)


def fringe_sine(u, material, cells):
    """sin(theta) at which Re(b) t = 2 pi u."""
    d = material[0]
    return sine_for(2 * np.pi / d * (1 + u / cells), material[1])


def plane_sum(sine, material, cells, refraction=True):
    """Kinematic reflectivity: explicit sum over the lattice planes."""
    d, chi0, chih = material
    kappa = k / (2 * sine)
    q = 2 * k * sine + (2 * kappa * chi0 if refraction else 0)
    waves = np.exp(1j * np.outer(q, (np.arange(cells) + 0.5) * d))
    return abs(kappa * chih * d * waves.sum(axis=1))**2


def degrees(sine):
    return np.degrees(np.arcsin(sine))


print(f"wavelength {wavelength} nm, substrate spacing {substrate[0]} nm")
print(f"film spacing {film[0]:.5f} nm, strain to substrate {strain}")
print(f"substrate chi0 {substrate[1]:.2e}, chih {substrate[2]:.2e}")
print(f"film chi0 {film[1]:.2e}, chih {film[2]:.2e}")
bragg = wavelength / (2 * substrate[0])
centre = sine_for(2 * np.pi / substrate[0], substrate[1])
print(f"substrate Bragg angle without refraction {degrees(bragg):.5f} deg")
shift = (degrees(centre) - degrees(bragg)) * 3600
print(f"refraction shift of substrate centre {shift:.3f} arcsec")

# --- weak free film: recursion, full wave equation and plane sum ---
cells = 400
thickness = cells * film[0]
u = np.linspace(-5, 5, 1001)
sine = fringe_sine(u, film, cells)
X = recursion(sine, [(film, cells)])
wave_error = np.max(abs(X - wave_film(sine, film, cells)))
assert wave_error < 1e-4
strength = abs(coefficients(fringe_sine(0, film, cells), film)[1]) * thickness
print(f"weak film: {cells} cells, t = {thickness:.3f} nm, A = {strength:.5f}")
print(f"weak film, max |X - full wave amplitude| {wave_error:.2e}")
print("weak film: Re(b)t/2pi, theta (deg), R recursion, R plane sum")
for value in (0.0, 0.5, 1.5, 2.5):
    s1 = np.array([fringe_sine(value, film, cells)])
    r1 = abs(recursion(s1, [(film, cells)])[0])**2
    r2 = plane_sum(s1, film, cells)[0]
    print(f"  {value:.1f}  {degrees(s1[0]):.5f}  {r1:.5e}  {r2:.5e}")

# order of the difference between plane sum and recursion when all
# susceptibilities are scaled; both omit the non-resonant terms of the full wave
# equation, whose effect relative to the peak does not shrink with this scaling
errors = []
for scale in (1.0, 0.5):
    scaled = (film[0], scale * film[1], scale * film[2])
    R = abs(recursion(sine, [(scaled, cells)]))**2
    row = []
    for refraction in (False, True):
        K = plane_sum(sine, scaled, cells, refraction)
        row.append(np.max(abs(R - K)) / np.max(K))
    errors.append(row)
ratio_bare = errors[0][0] / errors[1][0]
ratio_corrected = errors[0][1] / errors[1][1]
assert 1.85 < ratio_bare < 2.15
assert 3.8 < ratio_corrected < 4.2
assert errors[0][1] < 1e-3
print("max |plane sum - recursion| / peak: full chi, half chi, quotient")
print(f"  bare      {errors[0][0]:.3e}  {errors[1][0]:.3e}  {ratio_bare:.3f}")
print(f"  corrected {errors[0][1]:.3e}  {errors[1][1]:.3e}"
      f"  {ratio_corrected:.3f}")


def minimum(order, material, count, amplitude):
    def R(v):
        return abs(amplitude(np.array([fringe_sine(v, material, count)]))[0])**2
    return minimize_scalar(R, bounds=(order - 0.3, order + 0.35),
                           method="bounded", options={"xatol": 1e-8}).x


mins = [minimum(m, film, cells, lambda s: recursion(s, [(film, cells)]))
        for m in (1, 2)]
s1, s2 = (fringe_sine(v, film, cells) for v in mins)
read_thin = wavelength / (2 * (s2 - s1))
spacing = degrees(s2) - degrees(s1)
middle = (np.arcsin(s1) + np.arcsin(s2)) / 2
spacing_law = np.degrees(wavelength / (2 * thickness * np.cos(middle)))
assert abs(spacing / spacing_law - 1) < 1e-3
assert abs(read_thin / thickness - 1) < 1e-3
print(f"minima 1 and 2 at {degrees(s1):.5f} and {degrees(s2):.5f} deg")
print(f"fringe spacing {spacing:.5f} deg, law {spacing_law:.5f} deg")
print(f"thickness read from these minima {read_thin:.3f} nm")

# --- breakdown with thickness, absorption switched off ---
print("lossless film at b=0: cells, A, R plane sum, tanh^2 A, R full wave")
for count in (400, 2000, 5000, 20000):
    s0 = np.array([fringe_sine(0.0, lossless, count)])
    A = abs(coefficients(s0, lossless)[1][0]) * count * lossless[0]
    full = abs(wave_film(s0, lossless, count)[0])
    assert abs(full - np.tanh(A)) < 1e-4
    K = plane_sum(s0, lossless, count)[0]
    print(f"  {count:5d}  {A:.5f}  {K:.5e}  {np.tanh(A)**2:.5e}  {full**2:.5e}")
mins = []
for m in (1, 2):
    found = minimum(m, lossless, count,
                    lambda s: wave_film(s, lossless, count))
    law = m * np.sqrt(1 + (A / (np.pi * m))**2)
    assert abs(found - law) < 1e-3
    mins.append(found)
    print(f"thick film minimum {m}: bt/2pi full wave {found:.5f}, law {law:.5f}")
s1, s2 = (fringe_sine(v, lossless, count) for v in mins)
read_thick = wavelength / (2 * (s2 - s1))
true_thick = count * lossless[0]
assert read_thick > 1.01 * true_thick
print(f"thick film: true t {true_thick:.2f} nm, read {read_thick:.2f} nm")

# --- weak film on the dynamical substrate ---
offset = np.sort(np.concatenate([np.linspace(-0.55, 0.25, 2401),
                                 np.linspace(-5e-4, 3e-3, 601)]))
sine = (2 * np.pi / substrate[0] + offset) / (2 * k)
Xs = substrate_ratio(sine, substrate)
b, c = coefficients(sine, film)
turn = np.exp(1j * b * thickness)
linear = c * (turn - 1) / b + turn * Xs
difference = abs(recursion(sine, [(film, cells)], substrate) - linear)
A = abs(c) * thickness
assert np.all(difference < 1.1 * A * (abs(Xs) + A)**2 + 1e-12)
print(f"film on substrate, max |linear sum - recursion| {difference.max():.3e}")
far = difference[abs(Xs) < 0.1].max()
print(f"  same where |X_s| < 0.1: {far:.3e}")

# --- superlattice on the substrate ---
periods, n_film, n_spacer = 20, 60, 90
layers = [(film, n_film), (substrate, n_spacer)] * periods
X = recursion(sine, layers, substrate)
m_film, m_sub = cell_matrix(sine, film), cell_matrix(sine, substrate)
bilayer = (np.linalg.matrix_power(m_film, n_film)
           @ np.linalg.matrix_power(m_sub, n_spacer))
reference = surface_amplitude(np.linalg.matrix_power(bilayer, periods),
                              decaying_bloch_wave(m_sub))
wave_error = np.max(abs(X - reference))
assert wave_error < 1e-3
t_film, t_spacer = n_film * film[0], n_spacer * substrate[0]
period = t_film + t_spacer
chi_mean = (t_film * film[1] + t_spacer * substrate[1]).real / period
print(f"superlattice: {periods} x ({n_film} film + {n_spacer} substrate cells)")
print(f"period {period:.4f} nm, total {periods * period:.2f} nm")
print(f"superlattice, max |X - full wave amplitude| {wave_error:.2e}")
print(f"highest reflectivity on the grid {np.max(abs(X)**2):.4f}")
print("satellite: theta found (deg), theta law (deg), R")
fringe = 2 * np.pi / (periods * period)
wavenumbers = {}
for m in (-1, 0, 1):
    target = 2 * np.pi * (n_film + n_spacer + m) / period

    def negative_R(g):
        s = np.array([sine_for(g, chi_mean)])
        return -abs(recursion(s, layers, substrate)[0])**2
    best = minimize_scalar(negative_R, method="bounded",
                           bounds=(target - 0.5 * fringe, target + 0.5 * fringe),
                           options={"xatol": 1e-9})
    assert abs(best.x - target) < 0.2 * fringe
    wavenumbers[m] = best.x
    print(f"  {m:+d}  {degrees(sine_for(best.x, chi_mean)):.5f}"
          f"  {degrees(sine_for(target, chi_mean)):.5f}  {-best.fun:.4e}")
mean_strain = 2 * np.pi / wavenumbers[0] / substrate[0] - 1
built_strain = period / ((n_film + n_spacer) * substrate[0]) - 1
read_period = 4 * np.pi / (wavenumbers[1] - wavenumbers[-1])
assert abs(mean_strain - built_strain) < 1e-4
assert abs(read_period / period - 1) < 0.02
print(f"mean strain read {mean_strain:.6f}, built in {built_strain:.6f}")
print(f"period read {read_period:.4f} nm, built in {period:.4f} nm")
print("all assertions hold")
```

It prints:

```
wavelength 0.15 nm, substrate spacing 0.14 nm
film spacing 0.14112 nm, strain to substrate 0.008
substrate chi0 -1.50e-05+3.00e-07j, chih -9.00e-06+2.80e-07j
film chi0 -2.00e-05+4.00e-07j, chih -1.10e-05+3.60e-07j
substrate Bragg angle without refraction 32.39237 deg
refraction shift of substrate centre 3.420 arcsec
weak film: 400 cells, t = 56.448 nm, A = 0.02448
weak film, max |X - full wave amplitude| 4.60e-05
weak film: Re(b)t/2pi, theta (deg), R recursion, R plane sum
  0.0  32.10560  5.98057e-04  5.98296e-04
  0.5  32.15055  2.41870e-04  2.41877e-04
  1.5  32.24050  2.67413e-05  2.67427e-05
  2.5  32.33055  9.57916e-06  9.58044e-06
max |plane sum - recursion| / peak: full chi, half chi, quotient
  bare      2.512e-02  1.256e-02  2.001
  corrected 3.987e-04  9.973e-05  3.998
minima 1 and 2 at 32.19552 and 32.28551 deg
fringe spacing 0.09000 deg, law 0.09000 deg
thickness read from these minima 56.451 nm
lossless film at b=0: cells, A, R plane sum, tanh^2 A, R full wave
    400  0.02447  5.98720e-04  5.98481e-04  5.98523e-04
   2000  0.12234  1.49680e-02  1.48199e-02  1.48209e-02
   5000  0.30586  9.35500e-02  8.80104e-02  8.80163e-02
  20000  1.22344  1.49680e+00  7.06718e-01  7.06739e-01
thick film minimum 1: bt/2pi full wave 1.07316, law 1.07315
thick film minimum 2: bt/2pi full wave 2.03757, law 2.03756
thick film: true t 2822.40 nm, read 2926.67 nm
film on substrate, max |linear sum - recursion| 1.340e-03
  same where |X_s| < 0.1: 1.761e-05
superlattice: 20 x (60 film + 90 substrate cells)
period 21.0672 nm, total 421.34 nm
superlattice, max |X - full wave amplitude| 1.59e-04
highest reflectivity on the grid 0.9540
satellite: theta found (deg), theta law (deg), R
  -1  32.03661  32.03664  3.5863e-03
  +0  32.27771  32.27757  1.9952e-02
  +1  32.51882  32.51914  2.3793e-03
mean strain read 0.003196, built in 0.003200
period read 21.0801 nm, built in 21.0672 nm
all assertions hold
```
